# How strongly does fast electronic polarization stabilize a resist hole?: verification in Python

```python
"""Born estimate of the fast electronic polarization energy of a hole.

Result under test: P = k/(2 R) * (1 - 1/eps), the energy by which a linear
dielectric continuum stabilizes a charge +e in a spherical cavity.
  k    e^2/(4 pi eps0) in eV nm (the same number is e/(4 pi eps0) in V nm)
  R    cavity radius in nm
  eps  optical dielectric constant (electrons respond, nuclei do not)
Effects outside the model are sized for the same example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve, solve_banded
from scipy.optimize import brentq
from scipy.special import erf

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

# Rough parameters of a hydroxystyrene-type resist
R = 0.3
eps = 2.5
eps_static = 3.5
excitation_eV = 7.0
hop_coupling_eV = 0.05
photoelectron_eV = 80.0
depth = 10.0
chi3_SI = 3e-22
expansion = 2e-4
bake_rise = 80.0
spill_sigma = 0.15


def born(radius, dielectric):
    return k / (2 * radius) * (1 - 1 / dielectric)


P = born(R, eps)

# Field energy outside the cavity, by quadrature of the energy density.
# The vacuum permittivity in e/(V nm) is 1/(4 pi k).
def outside_energy(dielectric):
    def shell(r):
        field = k / (dielectric * r**2)
        return dielectric * field**2 / (8 * np.pi * k) * 4 * np.pi * r**2
    return quad(shell, R, np.inf)[0]


U_vacuum = outside_energy(1.0)
U_medium = outside_energy(eps)
assert abs(U_vacuum - U_medium - P) < 1e-6

# Radial Poisson equation on a logarithmic mesh with a node at r = R
step = 0.01
index = np.arange(-600, 1201)
r_node = R * np.exp(step * index)
r_edge = R * np.exp(step * (index[:-1] + 0.5))


def poisson_energy(enclosed, dielectric):
    """Half the sum of charge times potential; outermost node grounded."""
    charge = np.diff(np.concatenate(([0.0], enclosed(r_edge))))
    eps_link = np.where(index[1:] <= 0, 1.0, dielectric)
    link = eps_link * r_node[:-1] * r_node[1:] / np.diff(r_node)
    size = len(link)
    band = np.zeros((3, size))
    band[1] = link
    band[1, 1:] += link[:-1]
    band[0, 1:] = -link[:-1]
    band[2, :-1] = -link[:-1]
    potential = solve_banded((1, 1), band, charge)
    return 0.5 * k * charge @ potential


def poisson_gain(enclosed, dielectric):
    return poisson_energy(enclosed, 1.0) - poisson_energy(enclosed, dielectric)


def surface_shell(r):
    return np.where(r > R, 1.0, 0.0)


def full_ball(r):
    return np.minimum(1.0, (r / R)**3)


def half_ball(r):
    return np.minimum(1.0, (2 * r / R)**3)


def gaussian_hole(r):
    x = r / spill_sigma
    return erf(x / np.sqrt(2)) - np.sqrt(2 / np.pi) * x * np.exp(-x**2 / 2)


shapes = (surface_shell, full_ball, half_ball)
gains = [poisson_gain(shape, eps) for shape in shapes]
assert all(abs(g / P - 1) < 1e-4 for g in gains)

# Additional gain when the nuclei have also responded
slow_gain = born(R, eps_static) - P
slow_numeric = poisson_gain(full_ball, eps_static) - gains[1]
assert abs(slow_numeric - slow_gain) < 1e-3

# Part of the charge lies outside the cavity
spill_gain = poisson_gain(gaussian_hole, eps)
spill_integral = quad(lambda r: gaussian_hole(r)**2 / r**2, R, np.inf)[0]
spill_field = 0.5 * k * (1 - 1 / eps) * spill_integral
assert abs(spill_gain / spill_field - 1) < 2e-3
assert spill_gain < P
spill_fraction = 1 - gaussian_hole(R)


# Explicit polarizable points on a simple cubic lattice, lengths in spacings
def lattice_energies(outer, removed):
    """Interaction energy, polarization cost and continuum tail in e^2/a."""
    axis = np.arange(-outer, outer + 1)
    sites = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    square = (sites**2).sum(axis=1)
    inside = square <= outer**2
    total_sites = inside.sum()
    sites = sites[inside & (square > removed**2)].astype(float)
    count = len(sites)
    alpha = 3 / (4 * np.pi) * (eps - 1) / (eps + 2)
    delta = sites[:, None, :] - sites[None, :, :]
    dist2 = (delta**2).sum(axis=2)
    np.fill_diagonal(dist2, 1.0)
    matrix = np.empty((count, 3, count, 3))
    for i in range(3):
        for j in range(3):
            block = -3 * delta[:, :, i] * delta[:, :, j] / dist2**2.5
            if i == j:
                block += dist2**-1.5
            np.fill_diagonal(block, 1 / alpha if i == j else 0.0)
            matrix[:, i, :, j] = block
    matrix = matrix.reshape(3 * count, 3 * count)
    radius = np.sqrt((sites**2).sum(axis=1))
    source = (sites / radius[:, None]**3).ravel()
    dipoles = solve(matrix, source, assume_a="pos")
    interaction = -dipoles @ source
    cost = 0.5 * dipoles @ (matrix @ dipoles)
    outer_radius = (3 * total_sites / (4 * np.pi))**(1 / 3)
    tail = (1 - 1 / eps) / (2 * outer_radius)
    return interaction, cost, tail, total_sites - count


# One removed site has the volume of the cavity
spacing = R * (4 * np.pi / 3)**(1 / 3)
unit = k / spacing
small = lattice_energies(5, 0)
large = lattice_energies(7, 0)
P_small = unit * (-small[0] - small[1] + small[2])
P_lattice = unit * (-large[0] - large[1] + large[2])
assert abs(P_lattice - P_small) < 0.03
assert abs(P_lattice / P - 1) < 0.25
wide = lattice_energies(7, 3)
wide_radius = (3 * wide[3] / (4 * np.pi))**(1 / 3)
wide_born = (1 - 1 / eps) / (2 * wide_radius)
wide_ratio = (-wide[0] - wide[1] + wide[2]) / wide_born
assert abs(wide_ratio - 1) < 0.10

# Loss near a vacuum surface, by matching at the surface for each wave number
def reflected(q):
    decay = np.exp(-q)
    equations = np.array([[1.0, -1.0], [eps, 1.0]])
    amplitudes = np.linalg.solve(equations, [-decay / eps, decay])
    return amplitudes[0] * decay


surface_loss = k * (eps - 1) / (4 * depth * eps * (eps + 1))
surface_numeric = 0.5 * k / depth * quad(reflected, 0, 40)[0]
assert abs(surface_numeric / surface_loss - 1) < 1e-6

# Nonlinear response at fixed displacement
chi3 = chi3_SI * 1e18
edge_field = k / (eps * R**2)
outside_drop = k / (eps * R)


def nonlinear_shell(r):
    displacement = k / r**2
    field = brentq(lambda f: eps * f + chi3 * f**3 - displacement,
                   0, displacement, xtol=1e-14)
    density = eps * field**2 / 2 + 0.75 * chi3 * field**4
    return (displacement**2 / (2 * eps) - density) * r**2 / k


nonlinear_gain = quad(nonlinear_shell, R, 10 * R, epsabs=1e-9)[0]
nonlinear_first = chi3 * edge_field**4 * R**3 / (20 * k)
assert abs(nonlinear_gain / nonlinear_first - 1) < 0.03

# Density change during a bake through the Clausius-Mossotti relation
packing = (eps - 1) / (eps + 2) * (1 - expansion * bake_rise)
eps_hot = (1 + 2 * packing) / (1 - packing)
bake_change = born(R, eps_hot) - P

# Electronic response against switching of the charge. A single oscillator at
# excitation_eV stands for the whole response, and the exit time serves as the
# standard deviation of a Gaussian switching rate. The excitation fraction
# after exit depends strongly on both assumptions.
hbar_eV_fs = const.hbar / const.e * 1e15
response_fs = hbar_eV_fs / excitation_eV
hop_fs = hbar_eV_fs / hop_coupling_eV
speed = np.sqrt(2 * photoelectron_eV * const.e / const.m_e) * 1e-6
exit_fs = R / speed


def leftover_fraction(width):
    """Excitation left in an oscillator, relative to its relaxation energy."""
    def motion(t, y):
        force = 0.5 * (1 + erf(t / (np.sqrt(2) * width)))
        return [y[1], force - y[0]]
    run = solve_ivp(motion, (-8 * width, 8 * width), [0.0, 0.0],
                    rtol=1e-9, atol=1e-11, max_step=0.1)
    return (run.y[0, -1] - 1)**2 + run.y[1, -1]**2


exit_width = exit_fs / response_fs
exit_leftover = leftover_fraction(exit_width)
slow_leftover = leftover_fraction(2.0)
assert abs(exit_leftover - np.exp(-exit_width**2)) < 1e-5
assert abs(slow_leftover - np.exp(-4.0)) < 1e-5

print(f"Coulomb constant k: {k:.5f} eV nm")
print(f"hole radius R: {R:.2f} nm = {R / bohr_nm:.3f} bohr")
print(f"optical dielectric constant: {eps:.2f}")
print(f"refractive index: {np.sqrt(eps):.3f}")
print(f"outside field energy, vacuum: {U_vacuum:.4f} eV")
print(f"outside field energy, medium: {U_medium:.4f} eV")
print(f"factor 1 - 1/eps: {1 - 1 / eps:.3f}")
print(f"Born stabilization P: {P:.4f} eV = {P / hartree:.5f} hartree")
print(f"reaction potential: {-2 * P:.4f} V")
print(f"Poisson P, surface shell: {gains[0]:.4f} eV")
print(f"Poisson P, full ball: {gains[1]:.4f} eV")
print(f"Poisson P, half-radius ball: {gains[2]:.4f} eV")
print(f"P at R = 0.25 nm: {born(0.25, eps):.3f} eV")
print(f"P at R = 0.35 nm: {born(0.35, eps):.3f} eV")
print(f"static dielectric constant: {eps_static:.2f}")
print(f"additional slow gain: {slow_gain:.3f} eV")
print(f"Gaussian hole width sigma: {spill_sigma:.2f} nm")
print(f"charge fraction outside R: {spill_fraction:.3f}")
print(f"P with spilled charge: {spill_gain:.3f} eV")
print(f"lattice spacing: {spacing:.4f} nm")
print(f"lattice interaction, finite: {unit * large[0]:.3f} eV")
print(f"lattice polarization cost: {unit * large[1]:.3f} eV")
print(f"lattice continuum tail: {unit * large[2]:.3f} eV")
print(f"lattice P, outer radius 5 spacings: {P_small:.4f} eV")
print(f"lattice P, outer radius 7 spacings: {P_lattice:.4f} eV")
print(f"lattice size shift: {P_lattice - P_small:.4f} eV")
print(f"sites removed for large cavity: {wide[3]}")
print(f"large cavity, lattice/Born: {wide_ratio:.4f}")
print(f"depth below vacuum surface: {depth:.1f} nm")
print(f"surface loss: {surface_loss:.4f} eV")
print(f"field at cavity edge: {edge_field * 10:.1f} MV/cm")
print(f"potential drop outside R: {outside_drop:.3f} V")
print(f"third-order susceptibility: {chi3_SI:.1e} m2/V2")
print(f"nonlinear extra gain: {nonlinear_gain:.5f} eV")
print(f"volume expansion: {expansion:.1e} 1/K")
print(f"bake temperature rise: {bake_rise:.0f} K")
print(f"dielectric constant at bake: {eps_hot:.4f}")
print(f"change of P at bake: {bake_change:.4f} eV")
print(f"electronic excitation energy: {excitation_eV:.1f} eV")
print(f"electronic response time: {response_fs:.4f} fs")
print(f"hopping coupling: {hop_coupling_eV:.3f} eV")
print(f"hopping time scale: {hop_fs:.2f} fs")
print(f"hopping/response time ratio: {hop_fs / response_fs:.0f}")
print(f"photoelectron energy: {photoelectron_eV:.0f} eV")
print(f"photoelectron speed: {speed:.3f} nm/fs")
print(f"photoelectron exit time over R: {exit_fs:.4f} fs")
print(f"exit/response time ratio: {exit_width:.3f}")
print(f"excitation fraction after exit (single oscillator, exit time as Gaussian sigma): {exit_leftover:.3f}")
print(f"excitation fraction at ratio 2: {slow_leftover:.4f}")
print("no test failed")
```

Output:

```
Coulomb constant k: 1.43996 eV nm
hole radius R: 0.30 nm = 5.669 bohr
optical dielectric constant: 2.50
refractive index: 1.581
outside field energy, vacuum: 2.3999 eV
outside field energy, medium: 0.9600 eV
factor 1 - 1/eps: 0.600
Born stabilization P: 1.4400 eV = 0.05292 hartree
reaction potential: -2.8799 V
Poisson P, surface shell: 1.4400 eV
Poisson P, full ball: 1.4400 eV
Poisson P, half-radius ball: 1.4400 eV
P at R = 0.25 nm: 1.728 eV
P at R = 0.35 nm: 1.234 eV
static dielectric constant: 3.50
additional slow gain: 0.274 eV
Gaussian hole width sigma: 0.15 nm
charge fraction outside R: 0.261
P with spilled charge: 1.320 eV
lattice spacing: 0.4836 nm
lattice interaction, finite: -2.280 eV
lattice polarization cost: 1.140 eV
lattice continuum tail: 0.128 eV
lattice P, outer radius 5 spacings: 1.2695 eV
lattice P, outer radius 7 spacings: 1.2682 eV
lattice size shift: -0.0012 eV
sites removed for large cavity: 123
large cavity, lattice/Born: 1.0295
depth below vacuum surface: 10.0 nm
surface loss: 0.0062 eV
field at cavity edge: 64.0 MV/cm
potential drop outside R: 1.920 V
third-order susceptibility: 3.0e-22 m2/V2
nonlinear extra gain: 0.00047 eV
volume expansion: 2.0e-04 1/K
bake temperature rise: 80 K
dielectric constant at bake: 2.4643
change of P at bake: -0.0139 eV
electronic excitation energy: 7.0 eV
electronic response time: 0.0940 fs
hopping coupling: 0.050 eV
hopping time scale: 13.16 fs
hopping/response time ratio: 140
photoelectron energy: 80 eV
photoelectron speed: 5.305 nm/fs
photoelectron exit time over R: 0.0566 fs
exit/response time ratio: 0.601
excitation fraction after exit (single oscillator, exit time as Gaussian sigma): 0.696
excitation fraction at ratio 2: 0.0183
no test failed
```
